DOUBLE DEGENERACY OF THE SYMMETRIC TWO-MODE INTERSECTION MODEL

1. Model and conventions

Take a model point defect in a semiconductor whose site has a mirror plane. Two orbital states |1⟩ and |2⟩ of opposite mirror parity couple linearly to two vibrational modes. The tuning mode g is even under the mirror, the coupling mode u is odd. The states |1⟩ and |2⟩ are diabatic: they do not depend on the nuclear coordinates.

Coordinates and momenta are dimensionless, with [Q_g, p_g] = [Q_u, p_u] = i. The symbols ω_g and ω_u stand for the vibrational quanta as energies. In the basis |1⟩, |2⟩ write

σ_z = |1⟩⟨1| − |2⟩⟨2|,  σ_x = |1⟩⟨2| + |2⟩⟨1|.

A product of an even function of the coordinates with |1⟩⟨1| or |2⟩⟨2| is even under the mirror. The operator σ_x is odd, because the two states have opposite parity. Mirror symmetry therefore puts the linear g terms on the diagonal and the linear u term off the diagonal. Let q be the tuning coordinate measured from the minimum of the reference oscillator. With real coefficients, chosen so that the off-diagonal term is real, the Hamiltonian is

H = ½ω_g(p_g² + q²) + ½ω_u(p_u² + Q_u²) + κq + (Δ + δq)σ_z + λQ_u σ_x.

The mean electronic energy at q = 0 is the zero of energy. There the two states are separated by 2Δ, and their slopes along q are κ + δ and κ − δ. Take δ, λ, ω_g and ω_u positive. The separation Δ is adjustable, for instance through a static strain that preserves the mirror plane and is represented here by a change of Δ.

2. The condition Δ = F

Remove the common slope by the shift q = Q_g − κ/ω_g, which leaves p_g unchanged. Completing the square gives

½ω_g q² + κq = ½ω_g Q_g² − κ²/(2ω_g),

and the diagonal difference becomes

Δ + δq = (Δ − F) + δQ_g,  F = κδ/ω_g.

Drop the constant −κ²/(2ω_g) and define the detuning η = Δ − F. Then

H(η) = H0 + (η + δQ_g)σ_z + λQ_u σ_x,
H0 = ½ω_g(p_g² + Q_g²) + ½ω_u(p_u² + Q_u²).

The two diabatic potentials cross with zero coupling at Q_u = 0, Q_g = −η/δ. At Δ = F this conical intersection lies at the minimum of the mean potential, and

H = H0 + δQ_g σ_z + λQ_u σ_x.

This symmetric Hamiltonian is the subject of sections 3 to 7, apart from the detuning considered in section 5.

3. Two anticommuting symmetries

Let Π_g reverse the sign of Q_g and p_g, and let Π_u reverse the sign of Q_u and p_u. Both are unitary, both square to one, and they commute with each other and with the Pauli matrices. Define

A = σ_z Π_u,  B = σ_x Π_g.

H0 contains squares of coordinates and momenta, so it commutes with A and B. For the coupling terms use σ_z σ_x = −σ_x σ_z:

A (Q_g σ_z) A = Q_g σ_z, since neither factor of A reverses this term.
A (Q_u σ_x) A = (−Q_u)(−σ_x) = Q_u σ_x.
B (Q_g σ_z) B = (−Q_g)(−σ_z) = Q_g σ_z.
B (Q_u σ_x) B = Q_u σ_x, since neither factor of B reverses this term.

Hence [H, A] = [H, B] = 0. The two symmetries do not commute with each other:

AB = σ_z σ_x Π_u Π_g = −σ_x σ_z Π_g Π_u = −BA.

A is the mirror operation of the defect, up to an overall sign. B exists because of the tuning: the extra term ησ_z would obey B(ησ_z)B = −ησ_z.

4. Every level has even degeneracy

The linear couplings are bounded relative to the quadratic H0 with relative bound zero. H is therefore self-adjoint, bounded below, and has a discrete spectrum with eigenspaces of finite dimension.

Take any eigenvalue E, with eigenspace 𝓔. Since A and B commute with H, both map 𝓔 into itself. Within 𝓔,

tr A = tr(A B²) = tr(B A B) = −tr(A B²) = −tr A,

so tr A = 0. The eigenvalues of A are +1 and −1, because A² = 1. A vanishing trace means that both occur equally often, and the dimension of 𝓔 is even. Every level is thus at least doubly degenerate.

The partner can be written down. If HΨ = EΨ and AΨ = Ψ, then BΨ has the same energy and A(BΨ) = −BAΨ = −BΨ. Eigenvectors of A with different eigenvalues are orthogonal, so Ψ and BΨ are two independent states.

5. Reduction to one scalar problem

A state with A = +1 has components ψ1 even and ψ2 odd in Q_u. Combine them into f = ψ1 + ψ2. The cross terms in |f|² are odd in Q_u and integrate to zero, so the norm is preserved. The parts are recovered from f as its even and odd parts. The two component equations are

(Hψ)1 = (H0 + δQ_g)ψ1 + λQ_u ψ2,
(Hψ)2 = (H0 − δQ_g)ψ2 + λQ_u ψ1.

Their sum contains ψ1 − ψ2 = Π_u f, which gives the scalar operator

h₊ = H0 + δQ_g Π_u + λQ_u.

For A = −1 the parities are interchanged, ψ1 − ψ2 = −Π_u f, and

h₋ = H0 − δQ_g Π_u + λQ_u.

Since Π_g h₊ Π_g = h₋, the two sectors have identical spectra. This confirms the pairing and halves the matrix to be diagonalised.

The same form shows what the tuning does. With detuning, h±(η) = H0 ± (η + δQ_g)Π_u + λQ_u, and reflection of Q_g gives

E₋(η) = E₊(−η)

for corresponding levels. Suppose that the ground level of h₊ at η = 0 is nondegenerate, and let s = ⟨σ_z⟩ = ⟨Π_u⟩ in it. First-order perturbation theory then gives E±(η) = E_0 ± ηs + O(η²). The pair splits by 2|s||η| to first order and closes at Δ = F.

The number s also fixes the location of the state. In an eigenstate the expectation value of [H, p_g] vanishes. With [Q_g, p_g] = i,

0 = ⟨[H, p_g]⟩ = i(ω_g⟨Q_g⟩ + δ⟨σ_z⟩),  so ⟨Q_g⟩ = −(δ/ω_g)s.

The partner BΨ has the opposite ⟨σ_z⟩ and the opposite ⟨Q_g⟩. For s ≠ 0 the two partners are displaced to opposite sides of the intersection.

6. The two wells and quenched tunnelling

Diagonalising the electronic part at fixed coordinates gives the adiabatic potentials

W± = ½ω_g Q_g² + ½ω_u Q_u² ± ρ,  ρ = √(δ²Q_g² + λ²Q_u²).

Assume δ²/ω_g > λ²/ω_u. Then ω_g/δ² < ω_u/λ², and

W₋ ≥ ½(ω_g/δ²)ρ² − ρ ≥ −δ²/(2ω_g).

The first relation is an equality for Q_u = 0, the second for ρ = δ²/ω_g. The lower surface therefore has two equal minima at Q_u = 0, Q_g = ±δ/ω_g.

A continuous path between them must cross Q_g = 0. On that line W₋ = ½ω_u Q_u² − λ|Q_u|, whose minimum −λ²/(2ω_u) lies at Q_u = ±λ/ω_u. There are thus two equivalent passes, one on each side of the intersection, with barrier height

V_b = ½(δ²/ω_g − λ²/ω_u).

In a symmetric double well, tunnelling appears as a splitting of the ground pair. Here that splitting vanishes by section 4. Any superposition within the ground eigenspace acquires a common phase factor exp(−iE_0 t/ħ), so its density does not move.

A stronger statement holds for wave packets. Let the initial state Ψ(0) have A = +1. Its mirror image in the other well is BΨ(0), with A = −1. Because A is conserved,

⟨BΨ(0)|Ψ(t)⟩ = 0 at every time t.

Population can cross to the other side, but the mirror-image state is never populated.

7. The node of the transferred density

Start with Ψ(0) = φ(Q_g, Q_u)|1⟩, where φ is even in Q_u. This state has A = +1, and so has Ψ(t). Its component ψ2 is therefore odd in Q_u at every time:

ψ2(Q_g, 0, t) = 0.

The density transferred to |2⟩ has a node along Q_u = 0. For smooth, rapidly decaying φ the leading short-time amplitude displays it directly: ψ2 = −(iλt/ħ)Q_u φ + O(t²).

To express this on the lower surface, set δQ_g = ρ cos θ and λQ_u = ρ sin θ. The electronic matrix is ρ(cos θ σ_z + sin θ σ_x), and its eigenvector with eigenvalue −ρ is

χ₋(θ) = −sin(θ/2)|1⟩ + cos(θ/2)|2⟩.

On the half-line Q_u = 0, Q_g > 0 we have θ = 0 and χ₋ = |2⟩. The lower-surface density in the well at Q_g > 0 thus vanishes on its axis. The component ψ1, which belongs to the upper surface there, is even in Q_u and is not forced to vanish.

8. What is lost without the geometric phase

The real vector χ₋ changes sign when θ increases by 2π. In a one-surface description Ψ = fχ₋ the total state is single-valued, so f must also change sign on a circuit around the intersection. This sign is the geometric phase.

The two reflections act on f as (af)(θ) = f(−θ) and (bf)(θ) = f(π − θ), with ρ unchanged. Then

(abf)(θ) = f(θ + π),  (baf)(θ) = f(θ − π).

For a sign-changing f these differ by a factor −1, so ab = −ba. Also a² = b² = 1. The kinetic energy and W₋ are invariant under both reflections, and the trace argument of section 4 again gives even degeneracy. The sign condition is enough to preserve the pairing on one surface.

Now omit the sign and use single-valued functions with

H_low = ½ω_g p_g² + ½ω_u p_u² + W₋.

Now a and b commute, and the argument for pairing is gone. The potential W₋ is real, continuous and grows without bound at large distance. By the Perron–Frobenius theorem for such Schrödinger operators, the ground state is nondegenerate and can be chosen positive. It is therefore even in Q_g. The lowest state odd in Q_g has a higher energy, and the splitting

S = E_odd − E_even

is strictly positive. It is spurious: the corresponding splitting of the two-state Hamiltonian is zero.

The density is wrong as well. The lowest odd state can be chosen positive for Q_g < 0, where it is the ground state of a half-plane problem with zero boundary value. The normalised sum of the even and odd states is positive on that side. After the time πħ/S their relative sign has reversed, and the packet has become its mirror image, which has no node in the well at Q_g > 0. The transfer and the missing node both come from the omitted sign.

9. Numerical illustration: a defect model tuned to Δ = F

All parameters are assumed values for the model defect:

ω_g = 30 meV, ω_u = 20 meV
δ = 60 meV, λ = 30 meV, κ = 20 meV

The tuning condition gives Δ = F = 40 meV. The minima lie at Q_g = ±2 with energy −60 meV, and the barrier at the two passes is V_b = 37.5 meV.

Diagonalise h₊ and h₋ in products of oscillator states of H0, twelve for g and ten for u. In this basis Π_u is diagonal with entries (−1)^n, where n is the number of u quanta. The lowest levels, in meV, are

Level | A = +1 | A = −1
first | −37.3 | −37.3
second | −22.4 | −22.4
third | −9.99 | −9.99

With ten and eight oscillator states, the heights of these levels above the well minima change by less than one part in a hundred. The second level lies 14.9 meV above the first, so the computed ground level is exactly twofold.

A central difference of the ground energy of h₊ over detunings of ±0.1 meV gives s = 0.969. The A = +1 partner thus has ⟨Q_g⟩ = −1.94, and the A = −1 partner has the opposite value. The probability of |2⟩ in the A = +1 partner is (1 − s)/2 = 0.016, and this part of the density has its node at Q_u = 0.

For H_low use a sinc grid Q = d(k + ½) with integer k and spacing d = 0.45 in each mode. The matrix of p² has diagonal elements π²/(3d²) and off-diagonal elements 2(−1)^m/(d²m²), where m is the index difference. The potential is diagonal. Even and odd combinations of mirror-related points reduce the grid to twelve positive points in g and ten in u. For states even in Q_u this gives

S = 1.9 meV without the geometric phase,
S = 0 for the two-state Hamiltonian.

A coarser grid with spacing 0.55 changes S by less than one part in twenty. The one-surface calculation without the sign would predict complete transfer between the wells after πħ/S = 1100 fs. In the two-state model the ground pair stays degenerate, and this transfer does not occur.